\section*{Legendre-expanded exchange ensembles: penalized fit, calibration and error bars, part 1}

(Sections cited here and not found follow in the second part.)

\section{A number to explain}

A 30-term exchange enhancement factor, fitted to the Hartree--Fock (HF) exchange parts of 24 ionization energies, reproduces them with an rms residual of 0.027~eV. Its large-gradient limit is almost undetermined, $F_x(\infty)=2.2\pm1.5$, yet for Mg, which is not in the fit, it gives $3.80\pm0.08$~eV against the HF value 3.78~eV. The bar is three times the training residual and small compared with what the spread of $F_x(\infty)$ suggests. Both features come from one covariance matrix. Its shape is fixed by the data and a smoothness penalty, and its scale is a calibration that is chosen. The bar is therefore a mean-square statement about a training set, and it carries no guarantee for a single system.

\section{Basis and design matrix}

The functional is written in atomic units and the data are in eV. For a spin-unpolarized density $n$,
\begin{equation}
E_x[n]=\int e(n)F_x(s)\,d^3r,\quad e(n)=-\tfrac34\Big(\tfrac3\pi\Big)^{1/3}n^{4/3},\quad s=\frac{|\nabla n|}{2(3\pi^2)^{1/3}n^{4/3}},
\end{equation}
and spin scaling gives $E_x[n_\uparrow,n_\downarrow]=\frac12\sum_\sigma E_x[2n_\sigma]$. The half-line of $s$ is mapped onto the Legendre interval:
\begin{equation}
t=\frac{s^2-q}{s^2+q},\qquad F_x=\sum_{m=0}^{M-1}a_mP_m(t),\qquad q=4,\ M=30 .
\end{equation}
Since $P_m(\pm1)=(\pm1)^m$, $F_x(0)=\sum(-1)^ma_m$ and $F_x(\infty)=\sum a_m$. Legendre's equation $(1-t^2)P_m''-2tP_m'+m(m+1)P_m=0$ at $t=\pm1$ gives $P_m'(\pm1)=(\pm1)^{m+1}m(m+1)/2$. Because $t+1=2s^2/(s^2+q)\to2s^2/q$, the slope in $F_x\approx F_x(0)+\mu s^2$ is
\begin{equation}
\mu=\frac2q\sum_m(-1)^{m+1}\frac{m(m+1)}2\,a_m .
\end{equation}
PBE exchange, $1+\kappa-\kappa/(1+\mu s^2/\kappa)=1+\kappa s^2/(s^2+\kappa/\mu)$, equals $1+\kappa(1+t)/2$ when $q=\kappa/\mu=3.6626$, so two terms represent it.

At fixed densities the energy is linear in $a$:
\begin{equation}
E_x=\sum_ma_m\mathcal E_m,\qquad \mathcal E_m=\tfrac12\sum_\sigma\int e(2n_\sigma)\,P_m\big(t(s[2n_\sigma])\big)\,d^3r .
\end{equation}
Row $x_i^T$ of the $N\times M$ matrix $X$ is the stoichiometric difference of the $\mathcal E_m$, here ion minus parent, and $y_i$ is the same difference of reference energies. Two tests fix signs and factors against libxc on the spin-polarized O atom: the two-term PBE form ($-8.174115$~Ha) and BEEF-vdW exchange ($-8.481674$~Ha). For the latter the coefficients are projected out as $a_m=(m+\frac12)\int F_xP_m\,dt$ with $q=4$; those for $m=30$ to 39 are below $10^{-11}$.

In self-consistent use the density depends on $a$. Let $n_0$ minimize $E[n]$ and add $\lambda\mathcal E_m[n]$. With $\delta$ the orbital-rotation parameters, $g=\partial\mathcal E_m/\partial\delta$ and $\mathsf K$ the Hessian, positive definite at a stable minimum, the energy is $E[n_0]+\lambda\mathcal E_m[n_0]+\lambda g^T\delta+\frac12\delta^T\mathsf K\delta$ to second order. The minimum lies at $\delta=-\lambda\mathsf K^{-1}g$, so the frozen-density estimate misses $-\frac12\lambda^2g^T\mathsf K^{-1}g\le0$. This is tested along $a_0$ for exchange-only BEEF-vdW on Mg: at $\lambda=0.02$ the linear term is $0.02\times(-14.58864)=-0.29177$~Ha and the remainder is $-6.6\times10^{-5}$~Ha, growing by a factor 3.98 when $\lambda$ doubles. Other directions were not tested. The example below uses fixed HF densities, where linearity holds by definition.

\section{Smoothness penalty}

The roughness is $\int_{-1}^1(F_x'')^2dt=\sum a_na_m\int P_n''P_m''dt$. Expand $P_n''=\sum_{k\le n-2}c_{nk}P_k$; with $\int P_k^2dt=1/(k+\frac12)$, $c_{nk}=(k+\frac12)\int P_n''P_k\,dt$. Two integrations by parts give
\begin{align}
\int P_n''P_k\,dt&=\big[P_n'P_k-P_nP_k'\big]_{-1}^{1}+\int P_nP_k''\,dt\nonumber\\
&=\tfrac12\big[1+(-1)^{n+k}\big]\big[n(n+1)-k(k+1)\big].
\end{align}
The last integral vanishes because $P_k''$ has degree below $n$, and the bracket follows from the endpoint values above. Orthogonality then yields $\int P_n''P_m''dt=\sum_kc_{nk}c_{mk}/(k+\frac12)=\sum_kG_{k+2,n}G_{k+2,m}$ with
\begin{equation}
G_{k+2,n}=\sqrt{k+\tfrac12}\,\big[n(n+1)-k(k+1)\big],\qquad k=n-2,\,n-4,\dots\ge0 .
\end{equation}
A straight line in $t$ has no roughness, so $a_0$ and $a_1$ are unpenalized. Setting $G_{00}=G_{11}=1$ is a choice that makes $\Gamma^2=G^TG$ positive definite, with $G$ upper triangular and invertible. By hand, $\Gamma^2_{22}=\frac12 6^2=18$, $\Gamma^2_{24}=\frac12\cdot6\cdot20=60$ and $\Gamma^2_{44}=\frac12 20^2+\frac52 14^2=690$; $\Gamma^2_{29,29}$ is $5.5\times10^7$. The penalty pulls towards a prior $a_p=(1.402,0.402,0,\dots)$, the PBE-shaped line with $\kappa=0.804$, for which $F_x(0)=1$, $F_x(\infty)=1.804$ and $\mu=0.201$. At finite penalty none of these values is enforced.

\section{Fit and choice of $\omega$}

The cost, with $\omega$ in eV, is
\begin{equation}
C(a)=|Xa-y|^2+\omega^2|G(a-a_p)|^2 .
\end{equation}
Put $z=G(a-a_p)$, $Z=XG^{-1}$, $y'=y-Xa_p$. Then $C=|Zz-y'|^2+\omega^2|z|^2$, and zero gradient means $(Z^TZ+\omega^2)\hat z=Z^Ty'$. Take the singular value decomposition $Z=U\Sigma V^T$ with $V$ the full $M\times M$ matrix, $\sigma_k=0$ for $k>\min(N,M)$, and $c=U^Ty'$. The equations decouple, $(\sigma_k^2+\omega^2)(V^T\hat z)_k=\sigma_kc_k$, so
\begin{equation}
\hat a=a_p+G^{-1}\sum_kv_k\frac{\sigma_kc_k}{\sigma_k^2+\omega^2},\qquad X\hat a-Xa_p=\sum_ku_kf_kc_k,\qquad f_k=\frac{\sigma_k^2}{\sigma_k^2+\omega^2}.
\end{equation}
For $N\le M$ the misfit of $r=y-X\hat a$ is $C_0=|r|^2=\sum(1-f_k)^2c_k^2$, and $|\hat z|^2=\sum\sigma_k^2c_k^2/(\sigma_k^2+\omega^2)^2$. Term by term the first rises and the second falls with $\omega$, and $\hat a\to a_p$ as $\omega\to\infty$.

Define $A=X^TX+\omega^2\Gamma^2=G^T(Z^TZ+\omega^2)G$, half the Hessian $H$ of $C$. Inverting the factors,
\begin{equation}
A^{-1}=BB^T,\qquad B=G^{-1}V\,\mathrm{diag}\big[(\sigma_k^2+\omega^2)^{-1/2}\big].
\end{equation}
Since $XG^{-1}V=U\Sigma$, the hat matrix is $XA^{-1}X^T=U\,\mathrm{diag}(f_k)U^T$. Its diagonal $h_i=x_i^TA^{-1}x_i=\sum_kU_{ik}^2f_k$ is the response of fitted value $i$ to $y_i$, and its trace is the effective number of parameters, $M_{\rm eff}=\sum_kf_k$.

Here $\omega$ minimizes the leave-one-out (LOO) error; a bootstrap estimate could take its place. Removing datum $i$ changes $A$ to $A_{-i}=A-x_ix_i^T$ and the right-hand side $b=X^Ty'$ to $b-x_iy_i'$. The Sherman--Morrison formula $A_{-i}^{-1}=A^{-1}+A^{-1}x_ix_i^TA^{-1}/(1-h_i)$, multiplied by $x_i^T$, gives
\begin{equation}
x_i^TA_{-i}^{-1}=x_i^TA^{-1}\Big(1+\frac{h_i}{1-h_i}\Big)=\frac{x_i^TA^{-1}}{1-h_i}.
\label{sm}
\end{equation}
With $x_i^TA^{-1}b=y_i'-r_i$, the held-out residual is
\begin{equation}
y_i'-\frac{y_i'-r_i-h_iy_i'}{1-h_i}=\frac{r_i}{1-h_i},\qquad C_{\rm LOO}=\sum_i\frac{r_i^2}{(1-h_i)^2}.
\end{equation}

\section{Ensemble, calibration and propagation}

$C$ is quadratic with its minimum at $\hat a$, so $C(a)=C(\hat a)+(a-\hat a)^TA(a-\hat a)$. The ensemble is defined as $p(a)\propto e^{-C/\tau}$. Matching the exponent to $-\frac12(a-\hat a)^T\Omega^{-1}(a-\hat a)$ gives
\begin{equation}
\Omega=\tfrac\tau2A^{-1}=\tau H^{-1},\qquad a=\hat a+\sqrt{\tau/2}\,B\xi ,
\end{equation}
where $\xi$ holds $M$ independent standard normal numbers; the covariance of the members is $\frac\tau2B\langle\xi\xi^T\rangle B^T=\Omega$. The mean cost rise is $\mathrm{Tr}A\Omega=M\tau/2$. For quantities $x^Ta$ and $x'^Ta$ linear in $a$,
\begin{equation}
\sigma^2=x^T\Omega x=\frac\tau2\sum_k\frac{(x^TG^{-1}v_k)^2}{\sigma_k^2+\omega^2},\qquad \mathrm{cov}=x^T\Omega x' .
\label{prop}
\end{equation}
Modes with $\sigma_k\gg\omega$ are pinned by data. Modes with $\sigma_k<\omega$ have a variance between $\tau/4\omega^2$ and $\tau/2\omega^2$, set by the penalty to within a factor of two. For equal overlap $x^TG^{-1}v_k$, such soft modes contribute most to a bar. The values $F_x(s)$ and $\mu$ are themselves of the form $x^Ta$ and are propagated by Eq.~(\ref{prop}).

On the training set $\sigma_i^2=\tau h_i/2$, and the sum is $\tau M_{\rm eff}/2$. Demanding that it equal a chosen squared error $C^*$ fixes
\begin{equation}
\tau=\frac{2C^*}{M_{\rm eff}},\qquad\sigma_i^2=C^*\frac{h_i}{M_{\rm eff}} .
\end{equation}
The total error is shared out in proportion to leverage. The denominator is $M_{\rm eff}$ and not $M$ because the training rows see each mode with weight $f_k$. The choice below is $C^*=C_{\rm LOO}$; $C^*=C_0$ defines the in-sample variant $\tau_0\le\tau$, since $0\le h_i<1$.

A Bayesian model with independent noise of variance $\varsigma^2$ and prior precision $\omega^2\Gamma^2/\varsigma^2$ has posterior $e^{-C/2\varsigma^2}$, the same shape with $\tau_B=2\varsigma^2$; the estimate $\varsigma^2=C_0/(N-M_{\rm eff})$ is adopted for comparison. The two differ in how they respond to exact repetition of the data at fixed $\hat a$. Repeat every datum $k$ times and scale $\omega^2\to k\omega^2$. Then $A\to kA$ and $b\to kb$, so $\hat a$ and $M_{\rm eff}=\mathrm{Tr}A^{-1}X^TX$ are unchanged and $C_0\to kC_0$. Hence
\begin{equation}
\Omega_0\to\frac{kC_0}{M_{\rm eff}}\frac{A^{-1}}k=\Omega_0,\qquad\Omega_B\to\frac{kC_0}{kN-M_{\rm eff}}\frac{A^{-1}}k=\Omega_B\,\frac{N-M_{\rm eff}}{kN-M_{\rm eff}} .
\end{equation}
The references here are deterministic, and the residual is, apart from a smaller quadrature error, what the penalized GGA form fails to represent. Repetition does not reduce it, and the $\tau_0$ ensemble respects that while the posterior shrinks. The uniform shrinkage is tied to the rescaling of $\omega$: the prior precision becomes $k\omega^2(kN-M_{\rm eff})\Gamma^2/kC_0$, larger by $(kN-M_{\rm eff})/(N-M_{\rm eff})$. With the prior precision held fixed instead, directions with $\sigma_k=0$ would keep their variance. The invariance is shown for $C_0$; with duplicates LOO leaves a copy of each datum in the fit and ceases to be a held-out estimate.

\section{Truncation}

The inverse of an upper triangular matrix has the inverse of the leading block as its leading block. Lowering $M$ therefore deletes the last columns of $Z$, and since $a_p$ has no tail, $a_{\rm tail}=0$ is equivalent to $E^Tz=0$, where $E$ selects the tail components. Let $\bar A=Z^TZ+\omega^2$, $w=G^{-T}x$, $S=E^T\bar A^{-1}E$, $p=E^T\bar A^{-1}w$ and $v=x^TA^{-1}x=w^T\bar A^{-1}w$. A Lagrange multiplier for the constraint gives the displacement of the minimizer as $\delta z=\bar A^{-1}E\lambda$, so the minimum cost rises by $\Delta C=\delta z^T\bar A\,\delta z=\lambda^TS\lambda\ge0$ and the prediction moves by $w^T\delta z=p^T\lambda$. For $v$, completing the square gives $2w^Tz-z^T\bar Az=v-(z-z^*)^T\bar A(z-z^*)$ with $z^*=\bar A^{-1}w$. The same identity in the smaller basis shows that the maximum under $E^Tz=0$ is $v$ of that basis. It lies at $z-z^*=\bar A^{-1}E\lambda'$ with $S\lambda'=-E^Tz^*=-p$, so $v$ falls by $\Delta v=p^TS^{-1}p\ge0$. The Cauchy--Schwarz inequality for $S^{-1/2}p$ and $S^{1/2}\lambda$ gives
\begin{equation}
|x^T\delta a|\le\sqrt{\Delta v\,\Delta C}.
\label{bound}
\end{equation}
A criterion that needs no refit follows from $(Z^TZ+\omega^2)^{-1}Z^T=Z^T(ZZ^T+\omega^2)^{-1}$, which holds because $Z^T(ZZ^T+\omega^2)=(Z^TZ+\omega^2)Z^T$. The prediction is then $x^Ta_p+w^TZ^T(ZZ^T+\omega^2)^{-1}y'$. Let $T$ be the deleted columns of $Z$ with the row $w^T$ appended, and $\eta=\|T\|_2/\omega$. Truncation changes $ZZ^T$ and $w^TZ^T$ by parts of $TT^T$, of norm at most $\eta^2\omega^2$, while every eigenvalue of $ZZ^T+\omega^2$ is at least $\omega^2$. Small $\eta$ thus makes the change of the inverted matrix small in relative terms. For the first ionization of Mg and the pairs $M=20/30$ and $30/40$, the program asserts Eq.~(\ref{bound}) at all scanned $\omega$, and a shift below $0.1\sigma$ with $\sigma$ stable to 10\% wherever $\eta<0.05$. That threshold is empirical.

\section{Algorithm and cost}

\begin{verbatim}
for each system: E[m] = grid sum of w*e(2n)*P_m(t)/2, both spins
X, y  = stoichiometric differences;  y' = y - X ap
build G;  Ginv by back substitution;  Z = X Ginv
U, sv, V = SVD of Z, with V the full M x M matrix
keep the first min(N,M) columns of U;  c = U^T y'
pad sv, c and the columns of U with zeros to length M
for om on a logarithmic grid:
    f = sv^2/(sv^2+om^2);  h = (U*U) f
    r = y' - U (f*c);      CL = sum (r/(1-h))^2
take om at the minimum of CL; stop if it lies at an end
a = ap + Ginv V (sv*c/(sv^2+om^2));  tau = 2 CL/sum f
B = Ginv V diag((sv^2+om^2)^(-1/2))
linear target x: value x.a, sigma = sqrt(tau/2) |B^T x|
members: a + sqrt(tau/2) B xi, one stored set for all systems
report eta, refit at larger M, repeat on a finer grid
\end{verbatim}
The basis energies cost $O(N_gM)$ per system with $N_g$ grid points, using the three-term recurrence for $P_m$. One decomposition costs $O(NM^2+M^3)$ and serves the whole scan, at $O(N\min(N,M))$ per $\omega$. Drawing $K$ members costs $O(KM^2)$, and each new target $O(M^2)$ in closed form or $O(KM)$ from members.

The penalized fit, the leave-one-out choice of $\omega$, the calibrated ensemble and a bound on truncation shifts are now in place. What remains is to apply them to the ionization energies, trace the factor of three in the Mg bar, and examine where the method is unstable or fails.

Numbers in the example were calculated in double precision.
